# Mean escape time from a two-state superbasin: verification in Python

```python
"""Mean escape time from a two-state superbasin.

An adatom jumps 1->2 at rate a and 2->1 at rate b; it leaves the pair for
good at rate e from state 1 and at rate f from state 2.
Result under test, for D = e*f + e*b + f*a > 0:
    mean escape time from state 1:  T1 = (a + b + f) / D
Also tested: residence times, exit probabilities, number of internal jumps,
second moment, fast-mixing limit. Rates are in 1/s in the worked example.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import k as k_boltzmann, h as planck, e as charge


def denominator(a, b, e, f):
    return e * f + e * b + f * a


def mean_from_1(a, b, e, f):
    return (a + b + f) / denominator(a, b, e, f)


def mean_from_2(a, b, e, f):
    return (a + b + e) / denominator(a, b, e, f)


def residence(a, b, e, f):
    d = denominator(a, b, e, f)
    return (b + f) / d, a / d


def internal_jumps(a, b, e, f):
    return a * (2 * b + f) / denominator(a, b, e, f)


def second_moment(a, b, e, f):
    t1, t2 = mean_from_1(a, b, e, f), mean_from_2(a, b, e, f)
    return 2 * ((b + f) * t1 + a * t2) / denominator(a, b, e, f)


def spread(a, b, e, f):
    """Standard deviation of the escape time from state 1 over its mean."""
    t1 = mean_from_1(a, b, e, f)
    return np.sqrt(second_moment(a, b, e, f) - t1**2) / t1


def fast_mixing(a, b, e, f):
    return (a + b) / (e * b + f * a)


def by_quadrature(a, b, e, f):
    """Residence times, means and second moment by integrating the
    time-dependent occupation probabilities of the rate matrix."""
    matrix = np.array([[-(a + e), a], [b, -(b + f)]], dtype=float)
    values, vectors = np.linalg.eig(matrix)
    inverse = np.linalg.inv(vectors)
    slow, fast = sorted(-values.real)

    def occupation(u):          # u = slow * time
        return (vectors * np.exp(values * u / slow)) @ inverse

    cut = min(40 * slow / fast, 59.0)

    def integral(g):
        return sum(quad(g, lo, hi, epsabs=1e-10, epsrel=1e-9, limit=200)[0]
                   for lo, hi in ((0.0, cut), (cut, 60.0)))

    tau1 = integral(lambda u: occupation(u)[0, 0]) / slow
    tau2 = integral(lambda u: occupation(u)[0, 1]) / slow
    t2 = integral(lambda u: occupation(u)[1].sum()) / slow
    m2 = integral(lambda u: 2 * u * occupation(u)[0].sum()) / slow**2
    return tau1, tau2, t2, m2


def simulate(a, b, e, f, walkers, seed):
    """Direct stochastic simulation, all walkers starting in state 1."""
    rng = np.random.default_rng(seed)
    in_two = np.zeros(walkers, dtype=bool)
    time = np.zeros(walkers)
    jumps = np.zeros(walkers)
    active = np.arange(walkers)
    while active.size:
        two = in_two[active]
        inner = np.where(two, b, a)
        total = inner + np.where(two, f, e)
        time[active] += rng.exponential(1.0, active.size) / total
        stays = rng.random(active.size) * total < inner
        active = active[stays]
        in_two[active] = ~in_two[active]
        jumps[active] += 1
    return time, in_two, jumps


# --- Model parameters of the worked example (round values) ---
temperature = 300.0                      # K
attempt = 5e12                           # 1/s
barriers = np.array([0.30, 0.25, 0.60, 0.50])   # eV, order a, b, e, f


def rates(kelvin=temperature, exit_shift=0.0):
    kt = k_boltzmann * kelvin / charge
    shift = np.array([0.0, 0.0, exit_shift, exit_shift])
    return tuple(attempt * np.exp(-(barriers + shift) / kt))


example = rates()
moderate = (3.0, 5.0, 0.4, 0.9)
slow_exchange = (1.0, 0.01, 1.0, 0.01)

# --- Formulas against integrated occupation probabilities ---
cases = [moderate, slow_exchange, (2.0, 7.0, 0.0, 0.3), (2.0, 0.7, 0.5, 0.0),
         (0.5, 0.0, 1.2, 0.3), example]
worst = 0.0
for case in cases:
    tau1, tau2, t2, m2 = by_quadrature(*case)
    numeric = np.array([tau1, tau2, tau1 + tau2, t2, m2])
    formula = np.array([*residence(*case), mean_from_1(*case),
                        mean_from_2(*case), second_moment(*case)])
    worst = max(worst, np.max(np.abs(numeric / formula - 1)))
assert worst < 1e-6

# --- Formulas against the stochastic simulation (five standard errors) ---
walkers = 200000
time, left_from_two, jumps = simulate(*moderate, walkers, seed=7)
error_time = time.std() / np.sqrt(walkers)
exit_two_moderate = moderate[3] * residence(*moderate)[1]
assert abs(time.mean() - mean_from_1(*moderate)) < 5 * error_time
assert abs(left_from_two.mean() - exit_two_moderate) < \
    5 * left_from_two.std() / np.sqrt(walkers)
assert abs(jumps.mean() - internal_jumps(*moderate)) < \
    5 * jumps.std() / np.sqrt(walkers)

# --- Limits, with the mean taken from quadrature ---
a, b, e, f = moderate
exact = sum(by_quadrature(*moderate)[:2])
gap = f * a * (f - e) / (denominator(*moderate) * (e * b + f * a))
assert abs(exact - fast_mixing(*moderate) - gap) < 1e-6
assert abs(sum(by_quadrature(a, b, e, e)[:2]) - 1 / e) < 1e-6
assert abs(sum(by_quadrature(1e-7, b, e, f)[:2]) - 1 / e) < 1e-5
quick = (1e4 * a, 1e4 * b, e, f)
assert abs(sum(by_quadrature(*quick)[:2]) / fast_mixing(*quick) - 1) < 1e-4

# --- Worked example ---
a, b, e, f = example
kt = k_boltzmann * temperature / charge
t1, t2 = mean_from_1(*example), mean_from_2(*example)
tau1, tau2 = residence(*example)
weight = np.exp(-(barriers[0] - barriers[1]) / kt)
share_two = weight / (1 + weight)        # thermal share of state 2
thermal_time = 1 / ((1 - share_two) * e + share_two * f)
assert abs(thermal_time / fast_mixing(*example) - 1) < 1e-10
mixing_error = t1 / thermal_time - 1

# --- Neglected effects ---
barrier_error = 0.05                     # eV
t_high = mean_from_1(*rates(exit_shift=barrier_error))
t_low = mean_from_1(*rates(exit_shift=-barrier_error))
t_prefactor = mean_from_1(a, b, e, 10 * f)
t_warm = mean_from_1(*rates(temperature + 5))
t_cool = mean_from_1(*rates(temperature - 5))
flux, terrace, pocket = 0.1, 100, 4      # monolayer/s, sites, sites
arrival = 1 - np.exp(-flux * terrace * pocket * t1)
x = planck * attempt / (k_boltzmann * temperature)


def thermal_flux(u):                     # parabolic barrier, u = energy/kT
    return np.exp(-u - np.logaddexp(0.0, -2 * np.pi * u / x))


tunnelling = quad(thermal_flux, -20, 0)[0] + quad(thermal_flux, 0, 60)[0]
assert abs(tunnelling - (x / 2) / np.sin(x / 2)) < 1e-6
levels = np.exp(-(np.arange(200) + 0.5) * x).sum()
well = (1 / x) / levels                  # classical over quantum well sum
assert abs(well - np.sinh(x / 2) / (x / 2)) < 1e-10
t_quantum = t1 / (tunnelling * well)
assert abs(mean_from_1(*(tunnelling * well * r for r in example))
           / t_quantum - 1) < 1e-12
thermalization = 1e-12                   # s
memory = thermalization * (b + f)

us = 1e6
print("TESTS")
print(f"largest relative gap, formulas vs quadrature: {worst:.1e}")
print("test rates a, b, e, f (1/s):", *moderate)
print(f"simulated mean escape time: {time.mean():.4f} s")
print(f"its standard error: {error_time:.4f} s")
print(f"formula T1: {mean_from_1(*moderate):.4f} s")
print(f"fast-mixing time, test rates: {fast_mixing(*moderate):.4f} s")
print(f"simulated exit fraction from 2: {left_from_two.mean():.4f}")
print(f"formula exit fraction from 2: {exit_two_moderate:.4f}")
print(f"simulated internal jumps: {jumps.mean():.3f}")
print(f"formula internal jumps: {internal_jumps(*moderate):.3f}")
print("slow-exchange rates a, b, e, f (1/s):", *slow_exchange)
print(f"slow-exchange T1: {mean_from_1(*slow_exchange):.2f} s")
print(f"slow-exchange deviation/mean: {spread(*slow_exchange):.3f}")
print("WORKED EXAMPLE")
print(f"temperature: {temperature:.0f} K, kT: {kt:.5f} eV")
print(f"attempt frequency: {attempt:.1e} 1/s")
print("barriers for a, b, e, f (eV):", *(f"{v:.2f}" for v in barriers))
for name, value in zip("abef", example):
    print(f"rate {name}: {value:.4e} 1/s")
print(f"D: {denominator(*example):.4e} 1/s^2")
print(f"T1: {t1 * us:.2f} us")
print(f"T1 in seconds: {t1:.4e} s")
print(f"T2: {t2 * us:.2f} us")
print(f"1/e, escape with state 2 ignored: {us / e:.1f} us")
print(f"residence in 1: {tau1 * us:.2f} us")
print(f"residence in 2: {tau2 * us:.2f} us")
print(f"thermal share of state 2: {share_two:.4f}")
print(f"exit probability from 1: {e * tau1:.4f}")
print(f"exit probability from 2: {f * tau2:.4f}")
print(f"internal jumps before escape: {internal_jumps(*example):.0f}")
print(f"relative excess of T1 over fast mixing: {mixing_error:.2e}")
print(f"deviation/mean of escape time: {spread(*example):.6f}")
print("NEGLECTED EFFECTS")
print(f"T1, exit barriers +{barrier_error} eV: {t_high * us:.1f} us")
print(f"T1, exit barriers -{barrier_error} eV: {t_low * us:.1f} us")
print(f"T1, exit prefactor of 2 tenfold: {t_prefactor * us:.1f} us")
print(f"T1 at {temperature + 5:.0f} K: {t_warm * us:.1f} us")
print(f"T1 at {temperature - 5:.0f} K: {t_cool * us:.1f} us")
print(f"flux: {flux} monolayer/s, terrace: {terrace} sites")
print(f"pocket: {pocket} sites")
print(f"chance of another arrival before escape: {arrival:.4f}")
print(f"h*frequency/kT: {x:.4f}")
print(f"tunnelling factor on rates: {tunnelling:.4f}")
print(f"well quantization factor on rates: {well:.4f}")
print(f"T1 with both quantum factors: {t_quantum * us:.1f} us")
print(f"thermalization time: {thermalization * 1e12:.0f} ps")
print(f"chance of a jump from 2 within it, at thermal rates: {memory:.1e}")
print("PASS")
```

It prints:

```
TESTS
largest relative gap, formulas vs quadrature: 2.9e-12
test rates a, b, e, f (1/s): 3.0 5.0 0.4 0.9
simulated mean escape time: 1.7590 s
its standard error: 0.0039 s
formula T1: 1.7589 s
fast-mixing time, test rates: 1.7021 s
simulated exit fraction from 2: 0.5315
formula exit fraction from 2: 0.5336
simulated internal jumps: 6.471
formula internal jumps: 6.462
slow-exchange rates a, b, e, f (1/s): 1.0 0.01 1.0 0.01
slow-exchange T1: 34.00 s
slow-exchange deviation/mean: 1.704
WORKED EXAMPLE
temperature: 300 K, kT: 0.02585 eV
attempt frequency: 5.0e+12 1/s
barriers for a, b, e, f (eV): 0.30 0.25 0.60 0.50
rate a: 4.5624e+07 1/s
rate b: 3.1561e+08 1/s
rate e: 4.1631e+02 1/s
rate f: 1.9922e+04 1/s
D: 1.0403e+12 1/s^2
T1: 347.25 us
T1 in seconds: 3.4725e-04 s
T2: 347.23 us
1/e, escape with state 2 ignored: 2402.1 us
residence in 1: 303.40 us
residence in 2: 43.86 us
thermal share of state 2: 0.1263
exit probability from 1: 0.1263
exit probability from 2: 0.8737
internal jumps before escape: 27683
relative excess of T1 over fast mixing: 4.72e-05
deviation/mean of escape time: 0.999993
NEGLECTED EFFECTS
T1, exit barriers +0.05 eV: 2402.1 us
T1, exit barriers -0.05 eV: 50.2 us
T1, exit prefactor of 2 tenfold: 39.2 us
T1 at 305 K: 245.0 us
T1 at 295 K: 498.0 us
flux: 0.1 monolayer/s, terrace: 100 sites
pocket: 4 sites
chance of another arrival before escape: 0.0138
h*frequency/kT: 0.7999
tunnelling factor on rates: 1.0272
well quantization factor on rates: 1.0269
T1 with both quantum factors: 329.2 us
thermalization time: 1 ps
chance of a jump from 2 within it, at thermal rates: 3.2e-04
PASS
```
